# Image force on a screw dislocation near a welded interface: verification in Python

```python
"""
Screw dislocation parallel to a welded planar interface.

Result under test: force per length on the dislocation, positive when it
points away from the interface,
    F = K * mu1 * b^2 / (4 pi h),   K = (mu2 - mu1) / (mu2 + mu1).
mu1: shear modulus of the film (x > 0) that holds the dislocation
mu2: shear modulus of the neighbour (x < 0)
b:   Burgers vector, along the line direction z
h:   distance of the line from the interface x = 0
t:   film thickness, when a free surface at x = t is included
"""
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def image_factor(mu1, mu2):
    return (mu2 - mu1) / (mu2 + mu1)


def image_force(mu1, mu2, b, h):
    return image_factor(mu1, mu2) * mu1 * b**2 / (4 * np.pi * h)


def screw_gradient(x, y, x0, strength):
    """(dw/dx, dw/dy) of a screw at (x0, 0) in a uniform medium."""
    r2 = (x - x0)**2 + y**2
    pref = strength / (2 * np.pi)
    return np.array([-pref * y / r2, pref * (x - x0) / r2])


def total_gradient(x, y, mu1, mu2, b, h):
    """Displacement gradient of the two-medium image solution."""
    K = image_factor(mu1, mu2)
    film = screw_gradient(x, y, h, b) + screw_gradient(x, y, -h, K * b)
    neighbour = screw_gradient(x, y, h, (1 - K) * b)
    return np.where(x > 0, film, neighbour)


def peach_koehler(stress, burgers):
    return np.cross(stress @ burgers, np.array([0.0, 0.0, 1.0]))


class ElasticSheet:
    """Discrete antiplane elasticity on the half y >= 0, unit spacing, b = 1.

    The displacement is odd in y apart from the slip, so on y = 0 it is
    0 on the unslipped side and 1/2 on the slipped side. Outer edges are free.
    film, neighbour: (modulus for dw/dx, modulus for dw/dy).
    No image construction enters here.
    """

    def __init__(self, film, neighbour, size=180):
        left = int(round(size * np.sqrt(neighbour[0] / neighbour[1])))
        right = int(round(size * np.sqrt(film[0] / film[1])))
        self.x = np.arange(-left, right + 1)
        nx, ny = len(self.x), size + 1
        node = np.arange(nx * ny).reshape(nx, ny)
        in_film = self.x[:-1] >= 0
        edge_weight = np.ones(ny)
        edge_weight[[0, -1]] = 0.5
        kx = np.where(in_film, film[0], neighbour[0])[:, None] * edge_weight
        cell_cy = np.where(in_film, film[1], neighbour[1])
        column = np.zeros(nx)
        column[:-1] += 0.5 * cell_cy
        column[1:] += 0.5 * cell_cy
        ky = np.repeat(column[:, None], ny - 1, axis=1)
        p = np.concatenate([node[:-1].ravel(), node[:, :-1].ravel()])
        q = np.concatenate([node[1:].ravel(), node[:, 1:].ravel()])
        k = np.concatenate([kx.ravel(), ky.ravel()])
        rows = np.concatenate([p, q, p, q])
        cols = np.concatenate([p, q, q, p])
        vals = np.concatenate([k, k, -k, -k])
        stiff = coo_matrix((vals, (rows, cols)),
                           shape=(nx * ny, nx * ny)).tocsr()
        fixed, free = node[:, 0], node[:, 1:].ravel()
        self.fixed_fixed = stiff[fixed][:, fixed]
        self.free_fixed = stiff[free][:, fixed]
        self.solver = splu(stiff[free][:, free].tocsc(),
                           permc_spec="MMD_AT_PLUS_A")
        self.shape = (nx, ny - 1)
        self.left = left
        self.film_modulus = np.sqrt(film[0] * film[1])

    def solve(self, position):
        slip = 0.5 * (self.x > position)
        w = self.solver.solve(-(self.free_fixed @ slip))
        energy = slip @ (self.fixed_fixed @ slip + self.free_fixed.T @ w)
        return energy, w.reshape(self.shape)

    def measured_factor(self, h):
        """Image factor from the energy released between h-1/2 and h+1/2."""
        drop = self.solve(h - 0.5)[0] - self.solve(h + 0.5)[0]
        scale = self.film_modulus / (4 * np.pi)
        return drop / (scale * np.log((h + 0.5) / (h - 0.5)))


def layer_sum(K, h, t, terms=400):
    """Finite film: F / (mu1 b^2 / 4 pi) from repeated reflections."""
    n = np.arange(terms)
    return np.sum((-K)**n * (K / (h + n * t) + 1 / ((n + 1) * t - h)))


def layer_fourier(mu1, mu2, h, t):
    """Same quantity from the boundary conditions, wave number by wave number."""
    def integrand(k):
        decay = np.exp(-k * t)
        matrix = np.array([[1.0, decay, -1.0],
                           [-mu1, mu1 * decay, -mu2],
                           [-decay, 1.0, 0.0]])
        source = np.array([np.exp(-k * h), mu1 * np.exp(-k * h),
                           np.exp(-k * (t - h))])
        A, B, _ = np.linalg.solve(matrix, source)
        return A * np.exp(-k * h) + B * np.exp(-k * (t - h))
    near = min(h, t - h)
    cuts = sorted([0.0, 1 / t, 5 / t, 5 / near, 40 / near])
    return 2 * sum(quad(integrand, lo, hi, limit=200)[0]
                   for lo, hi in zip(cuts[:-1], cuts[1:]))


# ---------------- tests: discrete sheet against the image law ----------------
# Tolerance 0.02: finite sheet size gives about 0.01, grid spacing a few 0.001.
sheet_report = []
for ratio in (3.0, 1.44, 1.0, 1 / 3):
    sheet = ElasticSheet((1.0, 1.0), (ratio, ratio))
    for distance in (6, 12):
        found = sheet.measured_factor(distance)
        expected = image_factor(1.0, ratio)
        assert abs(found - expected) < 0.02, (ratio, distance, found, expected)
        sheet_report.append((ratio, distance, found, expected))
    if ratio == 3.0:
        # transmitted displacement inside the neighbour, at three points
        position = 8.5
        w_sheet = sheet.solve(position)[1]
        for px, py in ((-6, 8), (-3, 12), (-12, 5)):
            angle = np.arctan2(py, position - px)
            w_image = (1 - image_factor(1.0, 3.0)) * angle / (2 * np.pi)
            assert abs(w_sheet[px + sheet.left, py - 1] - w_image) < 0.003

# anisotropic neighbour: the geometric mean of its two moduli must count
aniso_sheet = ElasticSheet((1.0, 1.0), (4.0, 1.0))
aniso_found = aniso_sheet.measured_factor(6)
aniso_expected = image_factor(1.0, np.sqrt(4.0 * 1.0))
assert abs(aniso_found - aniso_expected) < 0.02, (aniso_found, aniso_expected)

# ---------------- test: finite film ----------------
for m1, m2, hh, tt in ((1.0, 1.44, 30.0, 100.0), (1.0, 0.25, 60.0, 100.0),
                       (125.0, 180.0, 10.0, 1000.0)):
    series = layer_sum(image_factor(m1, m2), hh, tt)
    assert abs(series / layer_fourier(m1, m2, hh, tt) - 1) < 1e-6

# ---------------- worked example, SI inside ----------------
GPa, nm = 1e9, 1e-9
mu1, mu2, b, h, t = 125 * GPa, 180 * GPa, 0.311 * nm, 10 * nm, 1000 * nm
K = image_factor(mu1, mu2)
force = image_force(mu1, mu2, b, h)

# circuit that encloses the dislocation and the image site, across the interface
count = 200000
phi = (np.arange(count) + 0.5) * 2 * np.pi / count
grad = total_gradient(h + 3 * h * np.cos(phi), 3 * h * np.sin(phi),
                      mu1, mu2, b, h)
circuit = np.sum(-grad[0] * np.sin(phi) + grad[1] * np.cos(phi)) \
    * 3 * h * 2 * np.pi / count
assert abs(circuit / b - 1) < 1e-4

# Peach-Koehler force from the film field with the dislocation's own part removed
px, py = h * (1 + 1e-4), 0.0
g_image = total_gradient(px, py, mu1, mu2, b, h) - screw_gradient(px, py, h, b)
stress = np.zeros((3, 3))
stress[0, 2] = stress[2, 0] = mu1 * g_image[0]
stress[1, 2] = stress[2, 1] = mu1 * g_image[1]
pk = peach_koehler(stress, np.array([0.0, 0.0, b]))
assert abs(pk[0] / force - 1) < 1e-3 and abs(pk[1]) < 1e-6 * abs(force)

# traction on the weld, scanned on both sides of the interface
y_scan = np.linspace(0.01 * h, 10 * h, 20001)
side = 1e-7 * h
traction_film = mu1 * total_gradient(side + 0 * y_scan, y_scan,
                                     mu1, mu2, b, h)[0]
traction_sub = mu2 * total_gradient(-side + 0 * y_scan, y_scan,
                                    mu1, mu2, b, h)[0]
peak = np.max(np.abs(traction_film))
assert np.max(np.abs(traction_film - traction_sub)) < 1e-5 * peak
assert abs(peak / (mu1 * (1 + K) * b / (4 * np.pi * h)) - 1) < 1e-5

# equibiaxial misfit stress: no force on a pure screw, some on a tilted line
residual_strain, biaxial_modulus = 1e-3, 470 * GPa
misfit_stress = biaxial_modulus * residual_strain
misfit = np.diag([0.0, misfit_stress, misfit_stress])
assert np.allclose(peach_koehler(misfit, np.array([0.0, 0.0, b])), 0.0,
                   atol=1e-12)
tilt = np.radians(1.0)
tilt_force = peach_koehler(misfit, b * np.array([0, np.sin(tilt),
                                                 np.cos(tilt)]))[0]
assert tilt_force > 0

# neglected effects
film_force = mu1 * b**2 / (4 * np.pi) * layer_sum(K, h, t)
film_c = (120 * GPa, 130 * GPa)
sub_c = (165 * GPa, 195 * GPa)
film_eff, sub_eff = np.sqrt(np.prod(film_c)), np.sqrt(np.prod(sub_c))
force_aniso = image_force(film_eff, sub_eff, b, h)
soft_film, soft_sub = 0.05, 0.03
force_hot = image_force(mu1 * (1 - soft_film), mu2 * (1 - soft_sub), b, h)
energy_line = K * mu1 * b**2 / (4 * np.pi) * np.log(10.0)

print("DISCRETE SHEET (modulus ratio mu2/mu1, distance in grid steps)")
for ratio, distance, found, expected in sheet_report:
    print(f" ratio {ratio:.3f}, distance {distance:2d}: K from energy "
          f"{found:+.4f}, formula {expected:+.4f}")
print(f" anisotropic neighbour (4,1), film (1,1), distance 6: K from energy "
      f"{aniso_found:+.4f}, formula {aniso_expected:+.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f" film modulus mu1 = {mu1/GPa:.0f} GPa, neighbour mu2 = {mu2/GPa:.0f} GPa")
print(f" b = {b/nm:.3f} nm, h = {h/nm:.0f} nm, film thickness t = {t/nm:.0f} nm")
print("EXAMPLE RESULTS (free surface at x = t ignored)")
print(f" image factor K = {K:.4f}")
print(f" transmitted strength b2/b = {1-K:.4f}")
print(f" circuit around everything / b = {circuit/b:.5f}")
print(f" force per length = {force*1e3:.2f} mN/m "
      f"= {force/electron_charge*nm**2:.4f} eV/nm^2")
print(f" equivalent shear stress F/b = {force/b/1e6:.1f} MPa")
print(f" energy released from 10 nm to 100 nm = "
      f"{energy_line/electron_charge*nm:.3f} eV/nm")
for d in (2, 5, 20, 50):
    f_d = image_force(mu1, mu2, b, d * nm)
    print(f" h = {d:2d} nm: force {f_d*1e3:.2f} mN/m, "
          f"stress {f_d/b/1e6:.1f} MPa")
print(f" same b and h but line in the stiffer medium: "
      f"{image_force(mu2, mu1, b, h)*1e3:.2f} mN/m")
print(f" free surface in place of neighbour: "
      f"{image_force(mu1, 0.0, b, h)*1e3:.2f} mN/m")
print("NEGLECTED EFFECTS (for the example h and the assumed inputs only)")
print(f" force with free surface at t = {film_force*1e3:.2f} mN/m, "
      f"change {100*(film_force/force-1):+.1f} %")
print(f" anisotropic inputs: film {film_c[0]/GPa:.0f}, {film_c[1]/GPa:.0f} GPa; "
      f"neighbour {sub_c[0]/GPa:.0f}, {sub_c[1]/GPa:.0f} GPa")
print(f" effective moduli {film_eff/GPa:.1f} and {sub_eff/GPa:.1f} GPa, K = "
      f"{image_factor(film_eff, sub_eff):.4f}, "
      f"force change {100*(force_aniso/force-1):+.1f} %")
print(f" assumed hot softening: film {100*soft_film:.0f} %, neighbour "
      f"{100*soft_sub:.0f} %; force change {100*(force_hot/force-1):+.1f} %")
print(f" residual strain {100*residual_strain:.1f} %, biaxial modulus "
      f"{biaxial_modulus/GPa:.0f} GPa, misfit stress {misfit_stress/1e6:.0f} MPa")
print(f" misfit climb force, line 1 degree off screw = {tilt_force*1e3:.2f} mN/m, "
      f"{100*tilt_force/force:.1f} % of image force")
for divisor in (1000, 100):
    friction = mu1 / divisor
    reach = K * mu1 * b / (4 * np.pi * friction)
    print(f" assumed friction mu1/{divisor} = {friction/1e6:.0f} MPa: image "
          f"stress exceeds it only for h < {reach/nm:.2f} nm")
print(f" lone-screw strain scale at the interface b/(2 pi h) = "
      f"{100*b/(2*np.pi*h):.2f} %")
print(f" peak shear traction on the weld = {peak/1e6:.0f} MPa")
print("all good")
```

Printed output:

```
DISCRETE SHEET (modulus ratio mu2/mu1, distance in grid steps)
 ratio 3.000, distance  6: K from energy +0.4998, formula +0.5000
 ratio 3.000, distance 12: K from energy +0.5036, formula +0.5000
 ratio 1.440, distance  6: K from energy +0.1815, formula +0.1803
 ratio 1.440, distance 12: K from energy +0.1865, formula +0.1803
 ratio 1.000, distance  6: K from energy +0.0019, formula +0.0000
 ratio 1.000, distance 12: K from energy +0.0077, formula +0.0000
 ratio 0.333, distance  6: K from energy -0.4960, formula -0.5000
 ratio 0.333, distance 12: K from energy -0.4882, formula -0.5000
 anisotropic neighbour (4,1), film (1,1), distance 6: K from energy +0.3332, formula +0.3333
EXAMPLE INPUTS (rough typical values)
 film modulus mu1 = 125 GPa, neighbour mu2 = 180 GPa
 b = 0.311 nm, h = 10 nm, film thickness t = 1000 nm
EXAMPLE RESULTS (free surface at x = t ignored)
 image factor K = 0.1803
 transmitted strength b2/b = 0.8197
 circuit around everything / b = 1.00000
 force per length = 17.35 mN/m = 0.1083 eV/nm^2
 equivalent shear stress F/b = 55.8 MPa
 energy released from 10 nm to 100 nm = 2.493 eV/nm
 h =  2 nm: force 86.75 mN/m, stress 278.9 MPa
 h =  5 nm: force 34.70 mN/m, stress 111.6 MPa
 h = 20 nm: force 8.67 mN/m, stress 27.9 MPa
 h = 50 nm: force 3.47 mN/m, stress 11.2 MPa
 same b and h but line in the stiffer medium: -24.98 mN/m
 free surface in place of neighbour: -96.21 mN/m
NEGLECTED EFFECTS (for the example h and the assumed inputs only)
 force with free surface at t = 18.21 mN/m, change +5.0 %
 anisotropic inputs: film 120, 130 GPa; neighbour 165, 195 GPa
 effective moduli 124.9 and 179.4 GPa, K = 0.1790, force change -0.8 %
 assumed hot softening: film 5 %, neighbour 3 %; force change +0.3 %
 residual strain 0.1 %, biaxial modulus 470 GPa, misfit stress 470 MPa
 misfit climb force, line 1 degree off screw = 2.55 mN/m, 14.7 % of image force
 assumed friction mu1/1000 = 125 MPa: image stress exceeds it only for h < 4.46 nm
 assumed friction mu1/100 = 1250 MPa: image stress exceeds it only for h < 0.45 nm
 lone-screw strain scale at the interface b/(2 pi h) = 0.49 %
 peak shear traction on the weld = 365 MPa
all good
```
